**Conventions.** The electron is in a bound $s_{1/2}$ state with

$$\psi=\begin{pmatrix} g(r)\,\Omega\\ -i f(r)\,(\boldsymbol\sigma\cdot\mathbf n)\,\Omega\end{pmatrix},\qquad \Omega=\frac{\chi}{\sqrt{4\pi}},\quad \mathbf n=\frac{\mathbf r}{r},\quad \int_0^\infty (g^2+f^2)\,r^2dr=1 ,$$

where $\chi$ is a unit spinor. The radial functions carry no factor $r$. The nucleus is infinitely heavy and its magnetism comes from one valence proton at $\mathbf R$ outside an inert core. $\mathbf I,\mathbf L,\mathbf S$ are in units of $\hbar$, the moment is $\boldsymbol\mu=g_I\mu_N\mathbf I$, and $\mu_N=e\hbar/2m_p$. The hyperfine interaction is taken to first order, as $A\,\mathbf I\cdot\mathbf J$. The Bohr–Weisskopf correction $\varepsilon$ is defined by

$$A=A_0(1-\varepsilon),$$

where $A_0$ belongs to a point dipole of the same moment at the centre, with the same $f$ and $g$. Fields are in SI units.

## Problem 1. The electron current

Find the current density for $\chi$ with spin up along $\hat{\mathbf z}$.

**Solution.** The current is $\mathbf j=-ec\,\psi^\dagger\boldsymbol\alpha\psi$. The two cross terms between upper and lower components give

$$\psi^\dagger\boldsymbol\alpha\psi=i fg\,\Omega^\dagger[\boldsymbol\sigma\cdot\mathbf n,\boldsymbol\sigma]\Omega .$$

Since $[\boldsymbol\sigma\cdot\mathbf n,\boldsymbol\sigma]=2i\,\boldsymbol\sigma\times\mathbf n$, this equals $-2fg\,\hat{\mathbf z}\times\mathbf n/4\pi$. Hence

$$\mathbf j=j(r)\,\hat{\mathbf z}\times\mathbf n,\qquad j(r)=\frac{ec}{2\pi}\,f(r)g(r).$$

## Problem 2. The field at the proton

Find the vector potential and the magnetic field of this current at $\mathbf R$.

**Solution.** Put $\mathbf A=a(R)\,\hat{\mathbf z}\times\mathbf R$, which has zero divergence. Then $\nabla^2\mathbf A=-\mu_0\mathbf j$ becomes

$$a''+\frac4R a'=-\frac{\mu_0 j}{R}\quad\Longrightarrow\quad R^4a'=-\mu_0\int_0^R j\,r^3dr .$$

With $a\to0$ at infinity, a second integration gives

$$a(R)=\frac{\mu_0}{3}\left[\int_R^\infty j\,dr+\int_0^R j\,\frac{r^3}{R^3}dr\right].$$

Define $B_0=\tfrac23\mu_0\int_0^\infty j\,dr$ and the two fractions

$$K_S(R)=\frac{\int_0^R fg\,dr}{\int_0^\infty fg\,dr},\qquad K_L(R)=\frac{\int_0^R \left(1-r^3/R^3\right)fg\,dr}{\int_0^\infty fg\,dr}.$$

Then

$$2a=B_0(1-K_L),\qquad Ra'=-\tfrac32B_0(K_S-K_L).$$

With $\mathbf n$ now denoting $\mathbf R/R$, the curl is $\mathbf B=2a\hat{\mathbf z}+Ra'(\hat{\mathbf z}-n_z\mathbf n)$. Inserting $a$ and $a'$,

$$\mathbf B=B_0\left[(1-K_S)\,\hat{\mathbf z}+(K_S-K_L)\,\frac{3n_z\mathbf n-\hat{\mathbf z}}{2}\right].$$

At $R=0$ both fractions vanish and $\mathbf B=B_0\hat{\mathbf z}$, the field felt by a point dipole.

## Problem 3. From the field to $\varepsilon$

The proton couples through its orbital motion with factor $g_L$ and its spin with factor $g_S$. Terms quadratic in $\mathbf A$ and currents from the nuclear spin-orbit force are left out of the model. Express $\varepsilon$ by nuclear expectation values.

**Solution.** For a proton, $-(e/m_p)\mathbf A\cdot\mathbf p=-2\mu_N a\,L_z$, which is the orbital term with $g_L=1$. Keeping $g_L$ as a symbol,

$$H=-\mu_N\left[2g_L\,a(R)L_z+g_S\,\mathbf S\cdot\mathbf B(\mathbf R)\right].$$

By the projection theorem, the diagonal element with nuclear projection $M=I$ and electron projection $\tfrac12$ fixes $A$. For a point dipole it is $-\mu_N g_I I B_0$. Let

$$T=\tfrac12\left(3n_z\,\mathbf S\cdot\mathbf n-S_z\right),$$

and let $\langle K\rangle$ denote the average over the proton's radial density. Radial and angular averages factorise for a single orbital, so

$$\varepsilon=\frac{g_S\langle S_z\rangle\langle K_S\rangle-g_S\langle T\rangle\left(\langle K_S\rangle-\langle K_L\rangle\right)+g_L\langle L_z\rangle\langle K_L\rangle}{g_I I}.$$

## Problem 4. The angular averages

Find $\langle S_z\rangle$ and $\langle T\rangle$ in the state $M=I$ for $I=L\pm\tfrac12$.

**Solution.** The projection theorem gives

$$\langle S_z\rangle=\frac{I(I+1)+\frac34-L(L+1)}{2(I+1)}=\begin{cases}\dfrac12,& I=L+\frac12\\ -\dfrac{I}{2(I+1)},& I=L-\frac12.\end{cases}$$

For $T$, write $\sigma_n=\boldsymbol\sigma\cdot\mathbf n$ and use $\sigma_n\sigma_z\sigma_n=2n_z\sigma_n-\sigma_z$. Then

$$T=\tfrac18\left(3\,\sigma_n\sigma_z\sigma_n+\sigma_z\right).$$

The operator $\sigma_n$ is a pseudoscalar with $\sigma_n^2=1$. It therefore turns the angular state into the normalised state with the same $I,M$ and the other value of $L$. The first term thus needs $\langle\sigma_z\rangle$ of that partner state:

$$I=L+\tfrac12:\quad \langle T\rangle=\frac18\left(1-\frac{3I}{I+1}\right)=-\frac{2I-1}{8(I+1)},$$

$$I=L-\tfrac12:\quad \langle T\rangle=\frac18\left(3-\frac{I}{I+1}\right)=\frac{2I+3}{8(I+1)}.$$

Both cases have the form $\langle T\rangle=-\zeta\langle S_z\rangle$, with

$$\zeta=\frac{2I-1}{4(I+1)}\ \left(I=L+\tfrac12\right),\qquad \zeta=\frac{2I+3}{4I}\ \left(I=L-\tfrac12\right).$$

## Problem 5. The Bohr–Weisskopf formula

Write $\varepsilon$ in terms of the spin and orbital shares of the nuclear moment.

**Solution.** Let $a_S=g_S\langle S_z\rangle/(g_I I)$ and $a_L=g_L\langle L_z\rangle/(g_I I)$. The moment is

$$g_I I=g_S\langle S_z\rangle+g_L\left(I-\langle S_z\rangle\right),$$

so $a_S+a_L=1$ and $\langle S_z\rangle/I=(g_I-g_L)/(g_S-g_L)$. Therefore, for $g_I\ne0$ and $g_S\neq g_L$,

$$a_S=\frac{g_S\,(g_I-g_L)}{g_I\,(g_S-g_L)},\qquad a_L=1-a_S .$$

Problems 3 and 4 now combine to

$$\boxed{\;\varepsilon=a_S\langle K_S\rangle+a_L\langle K_L\rangle+a_S\,\zeta\left(\langle K_S\rangle-\langle K_L\rangle\right)\;}$$

## Problem 6. The electron in $^{133}\mathrm{Cs}^{54+}$

The ion has one electron, in the $1s$ state, and $Z=$ 55. Model the nuclear charge as a uniform sphere of assumed radius $R_0=$ 6.2 × 10⁻¹⁵ m. Determine $f$ and $g$ up to a common factor.

**Solution.** Use $\hbar=c=m_e=1$, with $E$ including the rest energy. Let $w=Z\alpha$, $x=r/R_0$, and let $X$ be $R_0$ in units of $\hbar/m_ec$. The radial equations are

$$g'=(E+1-V)f,\qquad f'+\frac{2f}{r}=-(E-1-V)g .$$

*Inside.* Here $V=-w(3-x^2)/(2X)$. Put $g=\sum g_{2k}x^{2k}$, $f=\sum f_{2k+1}x^{2k+1}$, $e_\pm=X(E\pm1)+\tfrac32w$ and $g_0=1$. Comparing powers,

$$(2k+3)f_{2k+1}=-e_-g_{2k}+\tfrac w2g_{2k-2},\qquad 2k\,g_{2k}=e_+f_{2k-1}-\tfrac w2f_{2k-3},$$

where coefficients with negative index are zero. The series are kept through $g_8$ and $f_9$. The next coefficient, $g_{10}$, is below one ten-thousandth of $g_0$ in magnitude.

*Outside.* Here $V=-w/r$. Let $\lambda=\sqrt{1-E^2}$, $z=2\lambda r$, $N=w/\lambda$, $\nu=NE$, $\gamma=\sqrt{1-w^2}$ and $\rho=\sqrt{(1-E)/(1+E)}$. With

$$rg\propto u+v,\qquad rf\propto\rho\,(u-v),$$

the equations become

$$\frac{du}{dz}=\frac u2-\frac{\nu u}{z}+\frac{(1-N)v}{z},\qquad \frac{dv}{dz}=-\frac v2+\frac{\nu v}{z}+\frac{(1+N)u}{z}.$$

Eliminating $u$ gives Kummer's equation for $z^{-\gamma}e^{z/2}v$, with parameters $\delta=\gamma-\nu$ and $b=2\gamma+1$. The decaying solution is

$$v=z^\gamma e^{-z/2}\,U(\delta,b,z),\qquad u=(N-1)\,z^\gamma e^{-z/2}\,U(\delta+1,b,z),$$

where $\gamma^2-\nu^2=1-N^2$ was used for $u$. In terms of Kummer's function $M={}_1F_1$,

$$U(p,b,z)=\frac{\Gamma(1-b)}{\Gamma(p-b+1)}M(p,b,z)+\frac{\Gamma(b-1)}{\Gamma(p)}z^{1-b}M(p-b+1,2-b,z).$$

*Matching.* For a point nucleus the ground state has $N=1$, $E=\gamma$, $u=0$. For the sphere, continuity of $f/g$ at $R_0$ fixes $N$. The root next to $N=1$ is

$$N-1=\;3.97 × 10⁻⁵.$$

Continuity of $g$ then fixes the outer amplitude. With the scale $g_0=1$, the inner and outer parts of $\int fg\,dx$ are −0.0864 and −8.04. The outer integral is taken up to $z=$ 20; raising this limit by a quarter changes it by less than a millionth.

## Problem 7. The correction for the $g_{7/2}$ proton

The valence proton has $L=4$ and $I=L-\tfrac12=\tfrac72$. Take an assumed nuclear factor $g_I=$ 0.74, and model the proton as a particle in a sphere with a hard wall, assumed to stand at $R_0$. Find $\varepsilon$ for the lowest $L=4$ radial state.

**Solution.** *Moment.* With $g_L=1$, the single-particle moment of Problem 5 reproduces $g_I$ if the spin factor has the effective value

$$g_S=(2I+3)g_L-2(I+1)g_I=\;3.34.$$

This gives $a_S=$ −0.502 and $a_L=$ 1.50. The angular factor is $\zeta=(2I+3)/(4I)=5/7$.

*Radial density.* Let $x=R/R_0$. The proton's radial function is proportional to the spherical Bessel function $j_4(kx)$, where $k=$ 8.18 is the first positive zero of $J_{9/2}$. The normalised probability density in $x$ is

$$P(x)=\frac{2x\,J_{9/2}(kx)^2}{J_{11/2}(k)^2},\qquad \int_0^1P\,dx=1 .$$

*Averages.* Insert the inner series of Problem 6 into $K_S$ and $K_L$, divide by the complete integral of $fg$, and average with $P$:

| Quantity | Value |
|---|---|
| $\langle K_S\rangle$ | 0.00594 |
| $\langle K_L\rangle$ | 0.00365 |
| $a_S\langle K_S\rangle$ | −0.00298 |
| $a_L\langle K_L\rangle$ | 0.00549 |
| $a_S\zeta(\langle K_S\rangle-\langle K_L\rangle)$ | −8.20 × 10⁻⁴ |

*Result.* The last three rows add up to

$$\varepsilon=\;0.00168.$$

In this model the spatial spread of the nuclear magnetism lowers the hyperfine coupling of $^{133}\mathrm{Cs}^{54+}$ by 0.168 percent relative to a point dipole of equal moment.

The signs follow from the coupling $I=L-\tfrac12$. The spin points against $\mathbf I$, so $a_S<0$ and both spin terms are negative. The orbital term is positive and larger than their combined magnitude. The correction is therefore positive, but smaller than $\langle K_L\rangle$, the value that a purely orbital moment would give.